# Oxide surface free energy as a linear function of oxygen chemical potential, part 2

How does the surface free energy $\gamma$, the work per area of creating surface, depend on the oxygen chemical potential $\mu_O$ when a surface of a model oxide MO$_2$ can exchange oxygen with the gas? The crystal is cubic fluorite, with lattice constant 0.5 nm, cut normal to a cube axis. Springs join neighbouring atoms. The surface cell, of area $A=0.125$ nm$^2$, has one metal atom per metal plane. Its outer oxygen plane holds zero, one or two atoms in the metal, half-O and full-O terminations. The zero of $\mu_O$ is half the static energy of O$_2$.

A slab one cell wide with two equivalent faces has Gibbs free energy $G_{\rm slab}$ and contains $N_M$ metal and $N_O$ oxygen atoms. Bulk oxide has free energy $g(T)$ per MO$_2$ unit. Then

$$2A\gamma=G_{\rm slab}-N_M\,g-(N_O-2N_M)\,\mu_O .\tag{3}$$

The oxygen excess is $X$ per cell and $\Gamma$ per area, and $\phi$ is the intercept per cell:

$$X=\frac{N_O-2N_M}{2},\qquad \Gamma=\frac{X}{A},\qquad \phi(T)=\frac{G_{\rm slab}-N_M\,g}{2}.\tag{4}$$

$$\gamma(T,\mu_O)=\frac{\phi(T)}{A}-\Gamma\,\mu_O .\tag{5}$$

At fixed temperature and composition,

$$\left(\frac{\partial\gamma}{\partial\mu_O}\right)_T=-\Gamma .\tag{6}$$

For oxygen gas at pressure $p$,

$$d\mu_O=\tfrac12\,d\mu_{O_2}=\frac{kT}{2}\,\frac{dp}{p},\qquad \mu_O(T,p)=\mu_O(T,p_0)+\frac{kT}{2}\ln\frac{p}{p_0}.\tag{8}$$

The lines of two terminations cross at $\mu_\times$:

$$\mu_\times=\frac{\phi_1-\phi_2}{X_1-X_2},\qquad A(\gamma_1-\gamma_2)=-(X_1-X_2)(\mu_O-\mu_\times).\tag{11}$$

Under free exchange, arrangement $s$ of the outer oxygen on a face of $N$ cells has total excess $X_s$ and intercept $\Phi_s$. With thermal means in angle brackets,

$$\Xi=\sum_s e^{-(\Phi_s-X_s\mu_O)/kT},\qquad NA\gamma=-kT\ln\Xi .\tag{12}$$

$$NA\left(\frac{\partial\gamma}{\partial\mu_O}\right)_T=-\frac{kT}{\Xi}\sum_s\frac{X_s}{kT}\,e^{-(\Phi_s-X_s\mu_O)/kT}=-\langle X\rangle .\tag{13}$$

$$NA\left(\frac{\partial^2\gamma}{\partial\mu_O^2}\right)_T=-\frac{\langle X^2\rangle-\langle X\rangle^2}{kT}\le0 .\tag{14}$$

If only arrangements with total excess $NX$ are kept,

$$A\gamma=-\frac{kT}{N}\ln\!\!\sum_{s:\,X_s=NX}\!\!e^{-\Phi_s/kT}\;-\;X\mu_O .\tag{15}$$

The example is at 700 K, where $kT=0.06032$ eV. For metal, half-O and full-O, $X=-1,0,+1$ and $\phi=6.1366,\ 0.9926,\ 0.0443$ eV, with vibrational parts $-0.063$, $-0.107$ and $-0.156$ eV. The ordered half-O and full-O lines cross at $\mu_\times=-0.948$ eV, or 0.10 Torr.

**Arrangements in the model.** Seen from above, the outermost metal atoms form a square lattice, and the sites for outer oxygen are the midpoints of its links. There are two links per metal atom, and each metal atom touches four. A metal atom with $n$ of its links occupied has $4+n$ oxygen neighbours, four of them below. Let $f_n$ be its free energy relative to a bulk metal site. The static parts of $f_n$ for $n=0,\dots,4$ are 6.2, 3.8, 1.0, 0.7 and 0 eV. The vibrational parts for $n=0,2,4$ are those found for the three terminations, and for $n=1,3$ they are interpolated.

With no outer oxygen the excess is $-1$ per cell, which contributes $+\mu_O$ for each metal atom. Each outer oxygen contributes $\epsilon_O-\mu_O$, with $\epsilon_O=0.1$ eV. Since each oxygen is shared by two metal atoms, half of this belongs to each:

$$\Phi_s-X_s\mu_O=\sum_{\rm metals}\left[f_n+\mu_O+\frac n2(\epsilon_O-\mu_O)\right].\tag{16}$$

For $n=2$ everywhere, the terms in $\mu_O$ cancel, as they must for half-O. For $n=4$ everywhere, $\mu_O-2\mu_O=-\mu_O$ remains, as it must for full-O.

The sum (12) was carried out for a strip eight cells around, closed on itself, and infinitely long. Let $a$ and $b$ denote the occupations of the links that enter and leave a row. The Boltzmann factors of the row, summed over the links within it, form a matrix $T_{ab}$. For $R$ rows closed into a ring, $\Xi=\mathrm{Tr}\,T^R$. For large $R$ this is dominated by the largest eigenvalue $\lambda$ and tends to $\lambda^R$. With $N=8R$ cells,

$$A\gamma=-\frac{kT}{8}\ln\lambda .\tag{17}$$

No single termination is assumed here, but the outer plane can hold only zero to two oxygen atoms per cell. The slopes come from differentiating (17) numerically:

- at $\mu_O=-5.45$ eV: $+7.9999$ nm$^{-2}$
- at $\mu_O=-2.5$ eV: $0.0000$ nm$^{-2}$
- at $\mu_O=-0.2$ eV: $-8.0000$ nm$^{-2}$

Counting atoms gave $+8$, $0$ and $-8$ nm$^{-2}$. The values $+8$ and $-8$ nm$^{-2}$ are the ends of the allowed range of composition, so they confirm the counting and say nothing about the energies. The flat stretch between them does depend on the energies, which favour half-O there.

The relations (13) and (14) were tested near the place where they matter most, at $\mu_\times=-0.948$ eV. For a periodic surface of $3\times3$ cells there are 18 links and $2^{18}=262144$ arrangements, few enough to list. The mean excess from the list agreed with minus the numerical slope of $A\gamma$ within $10^{-3}$ per cell. The variance from the list reproduced the numerical curvature within 2%.

**Disorder of the half-filled plane.** At $\mu_O=-2.5$ eV the slope is zero, yet the computed $\gamma$ lies below the ordered half-O line. The difference is $0.4396\,kT$ per cell. The reason is that half-O can be arranged in many ways. Every metal atom needs two occupied links out of four, and the energy in (16) depends only on how many are occupied, not on which pair it is.

A simple estimate gives the size. Two links per metal atom have $2^2=4$ states. Of the $2^4=16$ states of the four links around a metal atom, 6 have two occupied. If these requirements were independent from atom to atom, there would be $4\times6/16=1.5$ arrangements per cell, with entropy $k\ln1.5=0.405\,k$. The estimate neglects correlations between neighbouring atoms. The computed value, which belongs to the strip eight cells around, is about 8% larger, and part of that excess is due to the finite width. The value falls as the strip widens, to $0.434\,k$ at sixteen cells, and tends to $\tfrac32\,k\ln\tfrac43=0.4315\,k$, the known result for this counting problem (square ice), which is 6% above the estimate. On a wide surface the figures 0.212 and 7.729 eV/nm$^2$ given next become 0.208 and 7.733 eV/nm$^2$.

By (15), the intercept of half-O falls by $0.4396\times0.06032/0.125=0.212$ eV/nm$^2$, from 7.941 to 7.729 eV/nm$^2$. The free-exchange result at $10^{-6}$ Torr is also 7.729 eV/nm$^2$. Full-O has one arrangement and gains nothing. By (11), the crossing therefore moves up by $0.4396\,kT=0.027$ eV. Its pressure is multiplied by $e^{2\times0.4396}=2.4$, from 0.10 to about 0.24 Torr.

**Near the crossing.** At the crossing of the ordered lines the mean excess is 0.209 per cell, and $\gamma$ lies 0.295 eV/nm$^2$ below both lines. Disorder of half-O accounts for 0.212 eV/nm$^2$ of this, and the remaining 0.083 eV/nm$^2$ comes from mixing in other compositions. On a wide surface the total is unchanged and the two parts are 0.208 and 0.087 eV/nm$^2$. The mean excess reaches 0.1 at 0.028 Torr and 0.9 at 0.93 Torr. These pressures span 0.105 eV in $\mu_O$, or $1.7\,kT$.

For comparison, suppose that each cell chose independently between $X=0$ and $X=1$. Equation (12) for one cell would give $\langle X\rangle=1/[1+e^{-(\mu_O-\mu_\times)/kT}]$, which passes from 0.1 to 0.9 over $2\ln9\;kT=4.4\,kT$. The narrower range found here shows that the cells act together. The static energies suggest why. A metal atom with seven neighbours costs 0.7 eV, which is 0.2 eV more than the average of the six- and eight-neighbour values, 1.0 and 0 eV. A single oxygen missing from full-O leaves two such atoms, whereas a chain of missing oxygens that runs on from metal atom to metal atom leaves them only at its ends, and a chain closed into a ring leaves none. Near the crossing, oxygen therefore tends to be lost in connected groups. Far above it, as at 760 Torr, very few oxygens are missing and most of the gaps are single. These figures belong to the strip eight cells around. Strips of ten and twelve cells give the same span of $1.74\,kT$, so the change does not sharpen over this range of widths.

At 1 Torr the mean excess is 0.918, and the local slope is $-0.918/0.125=-7.3$ nm$^{-2}$, not $-8$. On strips of twelve or more cells the mean excess is 0.9195 and the slope is $-7.36$ nm$^{-2}$. The free-exchange $\gamma$ is 7.376 eV/nm$^2$, just below the full-O line at 7.385. At 760 Torr the two agree at 5.784 eV/nm$^2$. In this model, then, the lowest straight line is a good approximation to $\gamma$ at 1 Torr, while the actual slope is smaller in magnitude than the line's 8 nm$^{-2}$ by 8% of that value.

**Why the temperature must be fixed.** Oxygen chemical potential can also be changed by heating at constant pressure. The intercept $\phi(T)$ then changes too. The chain rule along such a path gives

$$\left(\frac{d\gamma}{d\mu_O}\right)_p=-\Gamma+\frac{(\partial\gamma/\partial T)_{\mu_O}}{(\partial\mu_O/\partial T)_p}.\tag{18}$$

Both derivatives in the last term are entropies with a minus sign. Since $(\partial G/\partial T)_p=-S$, equations (4) and (5) give $(\partial\gamma/\partial T)_{\mu_O}=-\sigma$. Here $\sigma$ is the entropy of the slab in excess of $N_M$ bulk units, divided by $2A$. For the gas, $(\partial\mu_O/\partial T)_p=-s_O$, half the entropy per molecule. Hence

$$\left(\frac{d\gamma}{d\mu_O}\right)_p=-\Gamma+\frac{\sigma}{s_O}.\tag{19}$$

For ordered half-O, $\Gamma=0$. Between 695 and 705 K at 1 Torr the computed slope is nevertheless about $+0.77$ nm$^{-2}$ (0.772 on the $6\times6$ grid of wave vectors, 0.775 on a $24\times24$ grid). The softened surface has a positive excess entropy. Per nm$^2$ it equals about 0.77 times $s_O$, the entropy per atom of O$_2$ gas. If this slope were read as a composition, a surface with no excess would appear to lack about a tenth of an oxygen atom per cell. A plot of $\gamma$ against $\mu_O$ that is to be read by (6) must be an isotherm.

**Errors in the oxygen reference.** If a first-principles calculation places the zero of $\mu_O$ at half its computed energy of O$_2$, an error in that energy shifts the scale. Suppose that half the molecular energy is too high by $\delta$, while the slab and bulk energies are correct. The same absolute chemical potential is then labelled $\mu_O-\delta$. By (11), every crossing moves by $-\delta$ on the new scale, and by (8) its predicted pressure is multiplied by $e^{-2\delta/kT}$. An error of 0.1 eV per atom changes the pressure at 700 K by a factor of 27.5, up or down according to its sign. The slopes of the lines at fixed composition do not change, because they contain no energies. The free-exchange slope predicted for a given pressure can change strongly near a crossing, because the mean excess there depends on $\mu_O$.

**Water.** Residual moisture adds hydrogen to the surface. Let there be $N_H$ hydrogen atoms on the slab, in equilibrium with water vapour of chemical potential $\mu_w=2\mu_H+\mu_O$. Subtracting $N_H\mu_H=N_H(\mu_w-\mu_O)/2$ on the right of (3) gives

$$2A\gamma=G_{\rm slab}-N_Mg-\left(N_O-2N_M-\frac{N_H}{2}\right)\mu_O-\frac{N_H}{2}\mu_w .\tag{20}$$

At fixed $T$ and $\mu_w$ the slope counts only oxygen beyond that needed to form MO$_2$ and H$_2$O. Whole water molecules, intact or dissociated, leave it unchanged, but they lower $\gamma$ if their free energy of adsorption is negative.

For a rough binding energy of 1.5 eV and $10^{-3}$ Torr of water, the free energy of adsorption is $+0.65$ eV at 700 K and $-0.35$ eV at 400 K. The vibrations of the adsorbed molecule are left out. On these figures the surface is nearly dry during the anneal and takes up water on cooling, so the dry lines should not be carried over to the cooled surface.

**The model beside a real gate dielectric.** The lattice constant of 0.5 nm, the oxide formation energy of about 11 eV per unit and surface energies near 1 J/m$^2$ are of the right size for hafnia. An anneal near 700 K is a realistic step. The highest bulk vibration quantum, 62 meV, is low, since real hafnia has modes up to roughly 0.1 eV. Thermal expansion, taken roughly as $10^{-5}$ K$^{-1}$ in length, enlarges the area by 1.4% between 0 and 700 K and reduces the magnitude of the slopes by the same fraction. A real film may be amorphous or polycrystalline, and its excess per area is then an average over many local terminations.

The least certain number is the cost of 0.1 eV for an outer oxygen. In hafnia the metal has already given up its four valence electrons, and surplus oxygen may cost much more. If the full-O intercept were 1 eV higher, the crossing would move up by 1 eV and its pressure would rise by $e^{2/0.06032}\simeq10^{14}$, far beyond any process. The crossing near 0.1 Torr is thus a property of the chosen parameters and not a prediction for hafnia. The slope of $-8$ nm$^{-2}$ for one extra oxygen per cell rests on the geometry alone. The numerical output gives the remaining figures for the three terminations.

## Numbers as computed

```
temperature 700 K, kT 0.06032 eV
lattice constant 0.5 nm, cell area 0.1250 nm^2
spring 50 N/m; masses 180 and 16 u
metal site energies by neighbours (eV): {4: -4.8, 5: -7.2, 6: -10.0, 7: -10.3, 8: -11.0}
outer oxygen energy 0.1 eV
O2 bond 0.12 nm, vibration quantum 0.2 eV
largest bulk vibration quantum 61.7 meV
bulk free energy per MO2 -11.2038 eV
metal: slab N_M 10, N_O 18, excess/cell -1
  intercept 6.1366 eV/cell = 49.093 eV/nm^2
  slope from counting +8.00 per nm^2
  slope from free exchange +7.9999 per nm^2
half-O: slab N_M 10, N_O 20, excess/cell +0
  intercept 0.9926 eV/cell = 7.941 eV/nm^2
  slope from counting -0.00 per nm^2
  slope from free exchange +0.0000 per nm^2
full-O: slab N_M 10, N_O 22, excess/cell +1
  intercept 0.0443 eV/cell = 0.354 eV/nm^2
  slope from counting -8.00 per nm^2
  slope from free exchange -8.0000 per nm^2
metal + full-O sum from mixed slab 6.1809 eV/cell
metal + full-O sum from two lines 6.1809 eV/cell
static lower limit of mu (oxide decomposes) -5.50 eV
crossing metal/half-O: mu -5.1440 eV
  log10 of its O2 pressure in Torr -61.4
crossing half-O/full-O: mu -0.9484 eV
  its O2 pressure 0.09962 Torr
O2 at 1e-06 Torr: mu -1.2955 eV
  gamma metal, half-O, full-O (eV/nm^2): 38.729, 7.941, 10.718
  lowest line 1.272 J/m^2
  free exchange: gamma 7.729 eV/nm^2, mean excess +0.0001 per cell
O2 at 1 Torr: mu -0.8788 eV
  gamma metal, half-O, full-O (eV/nm^2): 42.063, 7.941, 7.385
  lowest line 1.183 J/m^2
  free exchange: gamma 7.376 eV/nm^2, mean excess +0.9183 per cell
O2 at 760 Torr: mu -0.6787 eV
  gamma metal, half-O, full-O (eV/nm^2): 43.663, 7.941, 5.784
  lowest line 0.927 J/m^2
  free exchange: gamma 5.784 eV/nm^2, mean excess +1.0000 per cell
at upper crossing, free exchange lies lower by 0.295 eV/nm^2
  mean excess there 0.209 per cell
mean excess 0.1 at 0.0284 Torr (mu -0.9862 eV)
mean excess 0.9 at 0.9298 Torr (mu -0.8810 eV)
half-O disorder entropy 0.4396 k per cell
  lowers its gamma by 0.212 eV/nm^2
half-O slope along 1 Torr isobar +0.772 per nm^2
pressure-volume slope at 760 Torr 2.10e-03 per nm^2
area change by thermal expansion 1.4 percent
0.1 eV error per O shifts crossing pressure by factor 27.5
water binding free energy, 1e-3 Torr, 700 K: +0.65 eV
water binding free energy, 1e-3 Torr, 400 K: -0.35 eV
```
